# Paraxial Talbot recurrence and the half-period image shift: a program that tests the result

```python
"""Talbot self-imaging of a periodic mask.

Result under test: in the paraxial approximation the envelope behind a mask
of pitch p recurs after z_T = 2 p^2 / wavelength, and at z_T / 2 it is the
mask field shifted sideways by p / 2.
Symbols: k = 2 pi / wavelength; order n has transverse wavenumber 2 pi n / p;
the envelope is the field with the carrier exp(i k z) removed.
Lengths are in micrometres unless a name says otherwise.
"""
import numpy as np
import mpmath as mp
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar
from scipy.special import hankel1

# ---- Paraxial equation on a grid, without use of diffraction orders ----
grid_size = 512
unit_pitch, unit_wavelength = 1.0, 0.1
step = unit_pitch / grid_size
minus_second_derivative = np.zeros((grid_size, grid_size))
for offset, weight in [(0, 5/2), (1, -4/3), (-1, -4/3), (2, 1/12), (-2, 1/12)]:
    minus_second_derivative += weight * np.roll(np.eye(grid_size), offset, axis=1)
minus_second_derivative /= step**2
eigenvalues, modes = eigh(minus_second_derivative)
angle = 2 * np.pi * np.arange(grid_size) / grid_size
smooth_mask = np.exp(0.5*np.cos(angle) + 0.3j*np.sin(angle) + 0.4j*np.sin(2*angle))
mode_weights = modes.T @ smooth_mask


def paraxial_grid_field(distance):
    phase = eigenvalues * distance * unit_wavelength / (4 * np.pi)
    return modes @ (np.exp(-1j * phase) * mode_weights)


unit_talbot = 2 * unit_pitch**2 / unit_wavelength
half_shifted = np.roll(smooth_mask, grid_size // 2)
half_field = paraxial_grid_field(unit_talbot / 2)
error_full = np.max(abs(paraxial_grid_field(unit_talbot) - smooth_mask))
error_half = np.max(abs(half_field - half_shifted))
error_unshifted = np.max(abs(half_field - smooth_mask))
# The fourth-order stencil leaves a phase error well below this tolerance.
assert error_full < 1e-5 and error_half < 1e-5
assert error_unshifted > 0.1
norm = np.vdot(smooth_mask, smooth_mask).real
overlaps = [abs(np.vdot(smooth_mask, paraxial_grid_field(f * unit_talbot))) / norm
            for f in np.linspace(0.05, 0.95, 181)]
largest_early_overlap = max(overlaps)
assert largest_early_overlap < 0.995

# ---- Worked example: exact scalar propagation of a binary mask ----
pitch, opening, wavelength = 4.0, 2.0, 0.365
duty = opening / pitch
k = 2 * np.pi / wavelength
talbot = 2 * pitch**2 / wavelength
gap = talbot / 2
sine_first = wavelength / pitch


def exact_field(x, z, lam=wavelength, sine_in=0.0, max_order=60):
    n = np.arange(-max_order, max_order + 1)
    wave_number = 2 * np.pi / lam
    q = 2 * np.pi * n / pitch + wave_number * sine_in
    kz = np.sqrt(wave_number**2 - q**2 + 0j)
    amplitudes = duty * np.sinc(n * duty) * np.exp(1j * kz * z)
    return np.exp(1j * np.outer(x, q)) @ amplitudes


# Rayleigh-Sommerfeld integral over a wide mask with softly tapered ends.
source_step = pitch / 160
source_x = (np.arange(-75 * 160, 75 * 160) + 0.5) * source_step
is_open = abs((source_x + pitch/2) % pitch - pitch/2) < opening / 2
source_x = source_x[is_open]
taper_position = np.clip((abs(source_x) / pitch - 40) / 35, 0, 1)
taper = np.cos(np.pi * taper_position / 2)**2
test_x = np.linspace(-pitch/2, pitch/2, 21)
integral_field = []
for x_value in test_x:
    radius = np.hypot(x_value - source_x, gap)
    kernel = 0.5j * k * gap * hankel1(1, k * radius) / radius
    integral_field.append(np.sum(kernel * taper) * source_step)
error_integral = np.max(abs(np.array(integral_field) - exact_field(test_x, gap)))
# Source sampling and the finite mask limit the agreement.
assert error_integral < 5e-3

# ---- Phase that the paraxial approximation neglects at z_T ----
mp.mp.dps = 40


def neglected_phase(n, pitch_over_wavelength):
    ratio = mp.mpf(pitch_over_wavelength)
    s = n / ratio
    return float(4*mp.pi*ratio**2 * (1 - s**2/2 - mp.sqrt(1 - s**2)))


for n_test in (1, 3):
    leading = np.pi * n_test**4 / (2 * 100.0**2)
    assert abs(neglected_phase(n_test, 100) / leading - 1) < 1e-3


def sharp_mask_error(pitch_over_wavelength):
    """Relative rms field error at z_T for a mask with half the pitch open."""
    n = np.arange(1, 1000000, 2, dtype=float)
    s2 = (n / pitch_over_wavelength)**2
    path_phase = 4*np.pi*pitch_over_wavelength**2 * s2 / (1 + np.sqrt(1 - s2 + 0j))
    power = 1 / (np.pi * n)**2
    return np.sqrt(2 * np.sum(power * abs(np.exp(-1j*path_phase) - 1)**2) / 0.5)


ratios = [10, 100, 1000, 10000]
rms_errors = [sharp_mask_error(r) for r in ratios]
assert all(np.diff(rms_errors) < 0) and rms_errors[-1] < 0.1

# ---- Exact recurrence when only orders 0 and +-1 are present ----
samples = 400
x = ((np.arange(samples) + 0.5) / samples - 0.5) * pitch
three_start = exact_field(x, 0.0, max_order=1)


def negative_overlap(z):
    return -abs(np.vdot(three_start, exact_field(x, z, max_order=1)))


found = minimize_scalar(negative_overlap, bounds=(0.9*talbot, 1.1*talbot),
                        method="bounded", options={"xatol": 1e-7}).x
three_formula = wavelength / (1 - np.sqrt(1 - sine_first**2))
assert abs(found - three_formula) < 1e-4
assert abs(found - (talbot - wavelength/2)) < 1e-3

# ---- Image quality at the half-distance plane ----
shifted_openings = abs(x) > pitch/2 - opening/2


def intensity(z=gap, lam=wavelength, sine_in=0.0):
    return abs(exact_field(x, z, lam, sine_in))**2


def power_fraction(profile):
    return profile[shifted_openings].sum() / profile.sum()


bandwidth, half_angle_deg = 0.005, 0.5
half_angle = np.deg2rad(half_angle_deg)
wavelengths = wavelength + bandwidth * ((np.arange(11) + 0.5)/11 - 0.5)
sines = np.sin(half_angle * (2*(np.arange(41) + 0.5)/41 - 1))
profile_exact = intensity()
profile_band = np.mean([intensity(lam=w) for w in wavelengths], axis=0)
profile_angle = np.mean([intensity(sine_in=s) for s in sines], axis=0)
profile_all = np.mean([intensity(lam=w, sine_in=s)
                       for w in wavelengths for s in sines], axis=0)
gap_error = 2.0
profile_gap = intensity(z=gap + gap_error)
assert power_fraction(profile_exact) > 0.7
assert power_fraction(profile_all) > 0.6

# Lateral movement under tilt, read from the fundamental of the intensity.
fundamental = np.exp(-2j * np.pi * x / pitch)
tilted = np.sum(intensity(sine_in=np.sin(half_angle)) * fundamental)
straight = np.sum(profile_exact * fundamental)
measured_shift = -np.angle(tilted / straight) * pitch / (2*np.pi)
predicted_shift = gap * np.tan(half_angle)
assert abs(measured_shift / predicted_shift - 1) < 0.02

# ---- Further neglected effects ----
resist_index, resist_thickness = 1.7, 1.0
resist_phase = {}
for n in (1, 3):
    resist_k = resist_index * k
    resist_phase[n] = resist_thickness * (
        resist_k - np.sqrt(resist_k**2 - (2*np.pi*n/pitch)**2))
    estimate = np.pi*wavelength*n**2*resist_thickness / (resist_index*pitch**2)
    assert abs(resist_phase[n] / estimate - 1) < 0.02
cosines = {n: np.sqrt(1 - (n*sine_first)**2) for n in (1, 3)}
walks = {n: gap * n * sine_first / cosines[n] for n in (1, 3)}
reflectance = ((resist_index - 1) / (resist_index + 1))**2
coherence_length = wavelength**2 / bandwidth

print(f"grid test: recurrence error at z_T = {error_full:.1e}")
print(f"grid test: error at z_T/2 against shifted mask = {error_half:.1e}")
print(f"grid test: error at z_T/2 against unshifted mask = {error_unshifted:.3f}")
print(f"grid test: largest overlap, 0.05 to 0.95 z_T = {largest_early_overlap:.4f}")
print(f"diffraction integral against order sum, error = {error_integral:.1e}")
for ratio, error in zip(ratios, rms_errors):
    print(f"sharp mask, p/wavelength = {ratio}: rms error at z_T = {error:.3f}")
print(f"wavelength = {1000*wavelength:.0f} nm")
print(f"pitch = {pitch:.1f} um, opening = {opening:.1f} um")
print(f"wavelength/pitch = {sine_first:.5f}")
print(f"recurrence distance z_T = {talbot:.2f} um")
print(f"half distance = {gap:.2f} um, image shift = {pitch/2:.1f} um")
for n in (1, 3):
    lead = np.pi * n**4 * sine_first**2 / 2
    print(f"order {n}: neglected phase at z_T, leading = {lead:.4f} rad")
    print(f"order {n}: neglected phase at z_T, exact = "
          f"{neglected_phase(n, pitch/wavelength):.4f} rad")
print(f"orders 0,+-1: recurrence found at {found:.3f} um")
print(f"orders 0,+-1: z_T - wavelength/2 = {talbot-wavelength/2:.3f} um")
print(f"source bandwidth = {1000*bandwidth:.0f} nm (full width)")
print(f"collimation half-angle = {half_angle_deg:.1f} degree")
print(f"gap error = {gap_error:.1f} um")
print("fraction of integrated intensity in shifted openings (paraxial ideal: all of it):")
for label, profile in [("exact propagation", profile_exact),
                       ("with bandwidth (eleven wavelengths)", profile_band),
                       ("with source angles", profile_angle),
                       ("with bandwidth and angles", profile_all),
                       ("exact, with gap increased", profile_gap)]:
    print(f"  {label} = {power_fraction(profile):.3f}")
for label, profile in [("exact", profile_exact), ("bandwidth+angles", profile_all)]:
    bright = (profile[0] + profile[-1]) / 2
    dark = (profile[samples//2 - 1] + profile[samples//2]) / 2
    print(f"{label}: bright centre = {bright:.3f}, dark centre = {dark:.3f} (incident=1)")
print(f"tilt shift at half-angle: measured = {measured_shift:.4f} um")
print(f"tilt shift at half-angle: gap*tan = {predicted_shift:.4f} um")
print(f"resist: index = {resist_index:.1f}, thickness = {resist_thickness:.1f} um")
for n in (1, 3):
    print(f"order {n}: dephasing through resist = {resist_phase[n]:.3f} rad")
    print(f"order {n}: in-plane polarization overlap with order 0 = {cosines[n]:.4f}")
    print(f"order {n}: sideways walk across gap = {walks[n]:.2f} um")
print(f"air-resist reflectance, normal incidence = {reflectance:.3f}")
print(f"coherence length wavelength^2/bandwidth = {coherence_length:.1f} um")
print(f"mask-resist round trip = {2*gap:.1f} um")
print(f"wavelength/opening = {wavelength/opening:.3f}")
print("all tests passed")
```

Printed output:

```
grid test: recurrence error at z_T = 1.2e-06
grid test: error at z_T/2 against shifted mask = 6.0e-07
grid test: error at z_T/2 against unshifted mask = 1.042
grid test: largest overlap, 0.05 to 0.95 z_T = 0.9238
diffraction integral against order sum, error = 5.9e-04
sharp mask, p/wavelength = 10: rms error at z_T = 0.356
sharp mask, p/wavelength = 100: rms error at z_T = 0.217
sharp mask, p/wavelength = 1000: rms error at z_T = 0.124
sharp mask, p/wavelength = 10000: rms error at z_T = 0.072
wavelength = 365 nm
pitch = 4.0 um, opening = 2.0 um
wavelength/pitch = 0.09125
recurrence distance z_T = 87.67 um
half distance = 43.84 um, image shift = 2.0 um
order 1: neglected phase at z_T, leading = 0.0131 rad
order 1: neglected phase at z_T, exact = 0.0131 rad
order 3: neglected phase at z_T, leading = 1.0594 rad
order 3: neglected phase at z_T, exact = 1.1011 rad
orders 0,+-1: recurrence found at 87.488 um
orders 0,+-1: z_T - wavelength/2 = 87.489 um
source bandwidth = 5 nm (full width)
collimation half-angle = 0.5 degree
gap error = 2.0 um
fraction of integrated intensity in shifted openings (paraxial ideal: all of it):
  exact propagation = 0.958
  with bandwidth (eleven wavelengths) = 0.952
  with source angles = 0.908
  with bandwidth and angles = 0.908
  exact, with gap increased = 0.875
exact: bright centre = 1.023, dark centre = 0.083 (incident=1)
bandwidth+angles: bright centre = 1.056, dark centre = 0.035 (incident=1)
tilt shift at half-angle: measured = 0.3842 um
tilt shift at half-angle: gap*tan = 0.3825 um
resist: index = 1.7, thickness = 1.0 um
order 1: dephasing through resist = 0.042 rad
order 1: in-plane polarization overlap with order 0 = 0.9958
order 1: sideways walk across gap = 4.02 um
order 3: dephasing through resist = 0.382 rad
order 3: in-plane polarization overlap with order 0 = 0.9618
order 3: sideways walk across gap = 12.48 um
air-resist reflectance, normal incidence = 0.067
coherence length wavelength^2/bandwidth = 26.6 um
mask-resist round trip = 87.7 um
wavelength/opening = 0.182
all tests passed
```
